# Potential Steps and Band Offsets from Two Period-Matched Averages

A supercell calculation of an oxide on a semiconductor returns a potential that swings by many electronvolts from one atomic plane to the next. To obtain a band offset, one must decide which value to read on each side, and how thick each layer must be for that value to exist. Two averaging windows, one matched to each bulk period, fix the value on both sides at once and give a thickness that suffices. They give the potential step. The band offset needs bulk band-edge terms as well.

## Setting and assumptions

Let $z$ run from semiconductor (left, $L$) to oxide (right, $R$). Let $U(z)$ be the electron's electrostatic potential energy, averaged over a plane parallel to the interface. With electrostatic potential $\phi$ and $e>0$, $U=-e\phi$. All offsets and steps are right minus left.

**Assumption A.** There are positions $z_L<z_R$ with

$$U(z)=u_L(z)\ \ (z<z_L),\qquad U(z)=u_R(z)\ \ (z>z_R),$$

where $u_L$ and $u_R$ are integrable and have periods $a_L$ and $a_R$. This excludes a macroscopic field, which is restored below.

The relevant period is that of the planar average. If a crystal has a screw axis along $z$ with translation $\tau$, the rotation does not change an in-plane average, so $U(z+\tau)=U(z)$ even when $\tau$ is shorter than the cell. In 4H-SiC the cell holds four bilayers along $c$, but the screw translation spans two.

Define the centred average of width $w$ by

$$(B_wf)(z)=\frac1w\int_{-w/2}^{w/2}f(z+s)\,ds .$$

## Lemma 1: action of one window

(a) If $f$ has period $a$, then $B_af$ is the constant $\langle f\rangle=a^{-1}\int_0^a f\,dz$.

(b) $B_w e^{iGz}=S(Gw/2)\,e^{iGz}$, with $S(x)=\sin x/x$ and $S(0)=1$.

(c) $B_w$ preserves constants, and $B_wB_{w'}=B_{w'}B_w$.

**Proof.** (a) The window covers one full period wherever it is centred. Moving it adds at one end the piece of integral that it loses at the other, because $f$ repeats after $a$.

(b) Direct integration gives

$$\frac1w\int_{-w/2}^{w/2}e^{iGs}ds=\frac{e^{iGw/2}-e^{-iGw/2}}{iGw}=\frac{2i\sin(Gw/2)}{iGw}=S(Gw/2).$$

(c) The weight $1/w$ integrates to one. Both orders of averaging give the same double integral of $f(z+s+s')$. ∎

For the harmonic $G=2\pi m/a$, $m\neq0$, the factor is $S(\pi mw/a)$. It vanishes for every such $m$ when $w$ is a positive integer multiple of $a$.

## Theorem: two plateaus

Let $\widetilde U=B_{a_L}B_{a_R}U$ and $r=(a_L+a_R)/2$. Under Assumption A,

$$\widetilde U(z)=\langle u_L\rangle\ \ (z<z_L-r),\qquad \widetilde U(z)=\langle u_R\rangle\ \ (z>z_R+r).$$

The potential step is $\Delta U=\langle u_R\rangle-\langle u_L\rangle$.

**Proof.** The double average at $z$ uses $U(z+s+s')$ with $|s|\le a_L/2$ and $|s'|\le a_R/2$, hence only points within $r$ of $z$. If $z<z_L-r$, all of them lie where $U=u_L$. By Lemma 1,

$$\widetilde U=B_{a_R}(B_{a_L}u_L)=B_{a_R}\langle u_L\rangle=\langle u_L\rangle .$$

On the right, exchange the windows: $B_{a_L}(B_{a_R}u_R)=\langle u_R\rangle$. ∎

**Thickness.** A layer whose potential is periodic over a length $\ell$ has a guaranteed plateau in $\widetilde U$ of length $\ell-2r=\ell-(a_L+a_R)$, because each end loses $r$. This thickness is sufficient, not necessary: by Lemma 1(a), the layer's own window alone already returns its cell mean over a length $\ell-a_j$. The distorted region next to an interface does not count towards $\ell$.

**Shape of the transition.** The weight given to a point at distance $s$ is the overlap length of two boxes divided by $a_La_R$. It is a trapezoid, flat for $|s|<|a_L-a_R|/2$ and falling linearly to zero at $|s|=r$. Near its end the weight is $(r-|s|)/(a_La_R)$, so the last length $\delta$ carries a total weight of only

$$\int_0^\delta\frac{t\,dt}{a_La_R}=\frac{\delta^2}{2a_La_R}\qquad(\delta\le\min(a_L,a_R)).$$

The interface therefore enters gently. The width of the smoothed transition reflects the windows as well as the interface, and should not be read as a physical width.

**One window.** If only $B_{a_L}$ is used, the left is flat but harmonic $m$ on the right keeps the factor $S(\pi m a_L/a_R)$. One window clears a general potential on both sides when its width is a multiple of both periods. Equal periods are the simplest case; the double window is then a triangle, which is sufficient but not necessary.

## Proposition 2: from step to band offset

Let a separate bulk calculation for side $j$ give a valence edge $\varepsilon_j$ and mean potential energy $\langle v_j\rangle$ on its own energy scale. Suppose that the deep region of the junction has the same structure, strain and Hamiltonian as that bulk, apart from a constant. Then

$$\Delta E_v=(\varepsilon_R-\langle v_R\rangle)-(\varepsilon_L-\langle v_L\rangle)+\Delta U .$$

**Proof.** In the deep region $u_j=v_j+C_j$, so $C_j=\langle u_j\rangle-\langle v_j\rangle$. A constant added to a Hamiltonian raises every eigenvalue by that constant. The edge on the common scale is

$$E_{v,j}=\varepsilon_j+C_j=(\varepsilon_j-\langle v_j\rangle)+\langle u_j\rangle .$$

Subtract left from right. ∎

With gaps $E_{g,j}$, adding the gap to each valence edge gives $\Delta E_c=\Delta E_v+E_{g,R}-E_{g,L}$.

The division into step and bulk terms is a convention. Suppose a periodic function $p_j$ is moved into the plotted potential from another part of the Hamiltonian. The eigenvalues stay fixed, while $\langle u_j\rangle$ and $\langle v_j\rangle$ both grow by $\langle p_j\rangle$, which cancels in $E_{v,j}$. This cancellation is assured when the bulk and junction calculations plot the same kind of potential, with the same pseudopotentials.

## Proposition 3: the charge behind the step

Let $n(z)$ be the planar charge density in units of $e$, and $K=e^2/\varepsilon_0$. Poisson's equation $\phi''=-en/\varepsilon_0$ becomes $U''=Kn$. Averaging commutes with differentiation, so $\widetilde U''=K\widetilde n$. Choose $Z_L$ and $Z_R$ on the two plateaus, where $\widetilde U'=0$. Then

$$K\int_{Z_L}^{Z_R}z\,\widetilde n\,dz=\big[z\widetilde U'\big]_{Z_L}^{Z_R}-\int_{Z_L}^{Z_R}\widetilde U'dz=0-\Delta U,$$

$$\Delta U=-K\int_{Z_L}^{Z_R} z\,\widetilde n\,dz .$$

Also $K\int\widetilde n\,dz=[\widetilde U']=0$, so the dipole does not depend on the origin. Positive charge on the left and negative charge on the right make the integral negative and $\Delta U$ positive: an electron gains potential energy on crossing towards the negative side.

This dipole is not all charge transfer. Consider a bulk made of superposed neutral layers, each with charge profile $q(z)$, no dipole, and finite range. Its own potential energy $g$ obeys $g''=Kq$. With $g=0$ on one side, neutrality makes $g'$ vanish on the other, and the absence of a dipole makes $g$ vanish there too. Two integrations by parts, with zero boundary terms, give

$$\frac K2\int z^2q\,dz=\frac12\int z^2g''dz=-\int zg'\,dz=\int g\,dz .$$

Each period $a$ contains one such integral, hence

$$\langle u\rangle=\frac{K}{2a}M,\qquad M=\int z^2q\,dz .$$

If a period holds several planes, $M$ is the sum of their second moments, each taken about its own centre. Electron clouds wider than the positive cores give $M<0$. Even without charge transfer, two bulks thus have a step whenever their values of $M/a$ differ. This part depends on how the cores are represented, which is why Proposition 2 needs matching bulk terms.

## Worked example: a model of SiC and SiO$_2$

The model has rough dimensions of 4H-SiC(0001) and a crystalline, cristobalite-like oxide. Neutral pseudo-atoms with Gaussian cores and clouds form its planes. The clouds differ slightly between alternate SiC bilayers, so $a_L=0.50$ nm; the oxide has $a_R=0.18$ nm. Thus $r=(0.50+0.18)/2=0.34$ nm, and a periodic stretch must exceed $0.68$ nm before the double average is guaranteed a plateau.

The raw peak-to-peak ripples are 22.50 eV in SiC and 4.99 eV in the oxide. The SiC window alone leaves 0.350 eV in the oxide; the oxide window alone leaves 8.05 eV in SiC. The corresponding first-harmonic factors are

$$S(\pi\,0.50/0.18)=0.074,\qquad S(\pi\,0.18/0.50)=0.800 .$$

The SiC ripple falls by more than the factor 0.800 because it consists mostly of the $m=2$ harmonic, that of the single-bilayer spacing, for which the factor is 0.34. Both windows together leave about $2\times10^{-14}$ eV on either side, which is rounding error.

Taking one bilayer, 0.25 nm, as the SiC period leaves 0.322 eV in SiC even after the oxide window. Lemma 1 shows why: $S(\pi m/2)$ vanishes for even $m$ but not for odd $m$, and the difference between alternate bilayers supplies the odd harmonics.

The second moments per period are $M_L=-1.2305$ and $M_R=-0.24537$, both dimensionless because $q$ is charge per volume in units of $e$. With $K=18.0951$ eV nm,

$$\langle u\rangle_L^{(0)}=\frac{18.0951}{2(0.50)}(-1.2305)=-22.27\ \text{eV},$$

$$\langle u\rangle_R^{(0)}=\frac{18.0951}{2(0.18)}(-0.24537)=-12.33\ \text{eV}.$$

The superscript marks the values before charge transfer. Now place $+0.50\,e/\text{nm}^2$ on the SiC side and the opposite charge on the oxide side, 0.16 nm apart. Proposition 3 gives an additional step

$$18.0951\times0.50\times0.16=1.448\ \text{eV}.$$

The sheets' own potential energy is set to zero midway between them, so half of this step is subtracted on the left and half added on the right. The plateaus are $-22.99$ and $-11.61$ eV, so

$$\Delta U=-11.61-(-22.99)=11.38\ \text{eV}=0.418\ \text{hartree}.$$

The dipole integral of the filtered charge, evaluated separately, also gives 11.380 eV.

Proposition 2 was tested on the top of the first band of the one-dimensional Schrödinger equation in this same potential. Separate bulk calculations in plane waves, combined with $\Delta U$, give an offset of 23.614 eV. Finite differences on one period cut from each side of the junction, with no averaging, give the same value to the digits shown. The step alone would miss it by $23.614-11.380=12.234$ eV. Both routes solve one bulk period, so this confirms the bookkeeping of the constants $C_j$, not the assumption that deep regions are bulk-like. These one-dimensional edges do not represent the bands of SiC or SiO$_2$.

For the material example, the valence edges relative to the cell means are chosen as 15.7 eV in SiC and 1.3 eV in the oxide, with rough gaps of 3.3 and 9.0 eV. Then

$$\Delta E_v=1.3-15.7+11.38=-3.02\ \text{eV},$$

$$\Delta E_c=-3.02+9.0-3.3=2.68\ \text{eV}.$$

The oxide valence edge lies lower and its conduction edge higher, so the oxide confines both holes and electrons to SiC.

## Proposition 4: fields and band bending

Suppose that fields add $-F_Lz$ for $z<0$ and $-F_Rz$ for $z>0$, with $F_j$ the force in eV/nm. For a centred window the odd term integrates to zero:

$$B_wz=z,\qquad B_wz^2=\frac1w\int_{-w/2}^{w/2}(z^2+2zs+s^2)\,ds=z^2+\frac{w^2}{12}.$$

The plateaus become straight lines with unchanged slopes. Extrapolated to a plane $z_0$, their difference is

$$\Delta U(z_0)=\Delta U(0)-(F_R-F_L)z_0 .$$

When the fields differ, a step must be quoted with its plane. A curvature term $\kappa z^2/2$ is raised by $\kappa(a_L^2+a_R^2)/24$, since the two windows add $a_L^2/12$ and $a_R^2/12$ to $z^2$.

In the example, take an oxide field of 3.0 MV/cm, or 0.300 eV/nm, against a rough breakdown field of 10 MV/cm. Continuity of electric displacement, without free interface charge or spontaneous polarization, gives 1.21 MV/cm in SiC, taken here as uniform over the few nanometres considered. A field of this sign draws electrons to the interface. At the doping of $10^{16}$ cm$^{-3}$ used below, dopants alone would need about 6.5 µm of depletion and 390 V of band bending to terminate this field, so the uniform value describes deep depletion or a supercell without carriers. In equilibrium an accumulation or inversion layer forms and screens much of the SiC field within a few nanometres; the averaged potential is then curved, and a straight-line extrapolation no longer applies on that side. Moving the plane by 0.1 nm into the oxide changes the step by $-(0.300-0.121)(0.1)=-0.018$ eV. Subtracting mean values from zones centred at $\pm3$ nm, without extrapolation, gives an error of

$$-(0.300+0.121)\times3=-1.26\ \text{eV}.$$

Fully depleted SiC with $10^{16}$ cm$^{-3}$ dopants bends the potential energy by $8.4\times10^{-5}$ eV over 3 nm through its curvature, and the windows shift it by $2.2\times10^{-7}$ eV. Both are negligible here, but they count dopant charge only. Mobile carriers gathered at the interface can bend the potential far more.

## When the periods are wrong or absent

Let a window have width $w=a(1+\eta)$. Since $\sin(\pi m+\pi m\eta)=(-1)^m\sin(\pi m\eta)$,

$$S(\pi mw/a)=\frac{(-1)^m\sin(\pi m\eta)}{\pi m(1+\eta)}\approx(-1)^m\eta\qquad(m|\eta|\ll1).$$

The other window then multiplies this residue by its own factor. With both widths wrong by about 2%, at 0.510 and 0.184 nm, the remaining ripples are 0.147 eV in SiC and 0.006 eV in the oxide. Strained layers therefore need the periods of the relaxed junction.

An amorphous oxide violates Assumption A itself. As a limited measure, each oxide plane was displaced independently by 0.005 nm rms. The filtered potential energy then departs from the ordered plateau by 0.098 eV rms at a point, but its mean over 2 nm departs by only 0.017 eV rms. The reduction has a simple origin: moving a neutral layer does not change its integral over the zone while its smoothed potential stays inside, so only layers near the zone's ends contribute. This reduction relies on the planes being rigid and neutral. In real silica the atoms carry dynamical charges, and a displaced charged plane leaves a dipole step by Proposition 3: one unit of charge on each of 3.86 Si atoms per nm$^2$, moved by 0.005 nm and screened by 2.1, gives $18.1\times3.86\times0.005/2.1=0.17$ eV. Independent steps of this kind accumulate from plane to plane and are not removed by averaging over the zone. Real glass also varies in density and bonding, so these figures are not bounds on its error.

## The model beside a real device

Thermal oxide on SiC is amorphous, and both offsets are roughly 3 eV in size. The model reproduces that size because its bulk edge terms were chosen to do so. Its 11.38 eV step is specific to its pseudo-atoms and has no separate experimental counterpart. The interface dipole is uncertain: at fixed bulk terms, a 10% change in the transferred charge moves both offsets by 0.14 eV. The symmetric layers also omit the spontaneous polarization of 4H-SiC; a rough value of 0.01 C/m$^2$, uncompensated, corresponds to a field of about 1 MV/cm in SiC, as large as the field of the example, so Proposition 4 is then needed. In a first-principles calculation, errors of the functional in the band edges enter each offset through their difference between the two sides, however flat the plateaus are.

Heating from 300 to 450 K narrows the SiC gap by about 0.045 eV, on a rough linear coefficient. If the oxide gap is held fixed, this fixes only the change in the sum of the two barrier heights; either barrier alone may change by more, with the other moving the opposite way.

The conduction offset is also not quite the barrier met by an injected electron. In the oxide, at distance $x$ from a sharp dielectric boundary, the classical image attraction and the field add $-A/x-Fx$. The maximum satisfies $A/x^2=F$, so $x_m=\sqrt{A/F}$ and the lowering is $2\sqrt{AF}=2Fx_m$. At 3.0 MV/cm, with rough optical permittivities, $x_m=0.54$ nm and the lowering is 0.33 eV. The distance is atomic, so this continuum value is an estimate.

Tunnelling at the SiC conduction edge, with image lowering left out, crosses a triangular barrier of length $x_t=2.68/0.300=8.93$ nm, provided the oxide is at least that thick. If $k_0$ is the decay constant at its top, the WKB exponent is

$$2k_0\int_0^{x_t}\sqrt{1-x/x_t}\,dx=\tfrac43k_0x_t=64.7,$$

where a rough oxide tunnelling mass gives $k_0=5.436$ nm$^{-1}$. Direct passage through this ideal barrier is negligible at that field; defects in a real oxide can open other paths. The program sets the parameters used here, and its output lists the main results.

## Values computed for the example and the checks

```
SiC planar period a_L: 0.50 nm
oxide planar period a_R: 0.18 nm
reach (a_L+a_R)/2: 0.34 nm
e/eps0: 18.0951 V nm
transferred charge: 0.50 e/nm2 over 0.16 nm
raw ripple SiC, peak to peak: 22.50 eV
raw ripple oxide, peak to peak: 4.99 eV
oxide ripple after a_L box only: 0.350 eV
SiC ripple after a_R box only: 8.046 eV
oxide first-harmonic factor, a_L box: 0.0737
SiC first-harmonic factor, a_R box: 0.8000
SiC ripple after both boxes: 2.1e-14 eV
oxide ripple after both boxes: 2.0e-14 eV
SiC ripple, 0.25 nm taken as period: 0.322 eV
SiC cell mean from second moment: -22.266 eV
oxide cell mean from second moment: -12.333 eV
charge-transfer part of step: 1.448 eV
SiC plateau: -22.990 eV
oxide plateau: -11.610 eV
potential step: 11.380 eV
potential step: 0.4182 hartree
step from filtered charge dipole: 11.380 eV
1D band-edge offset, line-up rule: 23.614 eV
1D band-edge offset, direct: 23.614 eV
chosen E_v minus mean, SiC: 15.7 eV
chosen E_v minus mean, oxide: 1.3 eV
rough gaps, SiC and oxide: 3.3 and 9.0 eV
valence offset: -3.02 eV
conduction offset: 2.68 eV
oxide field: 3.0 MV/cm (rough breakdown 10)
SiC field: 1.21 MV/cm
step error, zone means at +-3 nm: -1.26 eV
step change, plane moved 0.1 nm: -0.018 eV
SiC doping: 1e+16 cm-3
curvature shift by boxes: 2.2e-07 eV
doping band bending over 3 nm: 8.4e-05 eV
wrong boxes: 0.510 and 0.184 nm
SiC ripple, wrong boxes: 0.147 eV
oxide ripple, wrong boxes: 0.006 eV
oxide plane displacement, rms: 0.005 nm
disorder, local plateau rms: 0.098 eV
disorder, 2 nm mean rms: 0.017 eV
image-force lowering: 0.33 eV at 0.54 nm
tunnelling distance at this field: 8.9 nm
WKB tunnelling exponent: 64.7
SiC gap shrinkage, 300 to 450 K: 0.045 eV
```
